# Counting holes in a warped band: the spherical mass and the order of its correction

The valence-band edge of a diamond-type semiconductor such as Ge has hole energies that depend on the direction of the wave vector. A carrier count needs one number from this band, the density-of-states mass $m_d$. This tutorial derives three results:

- The spherical average $\bar\gamma=(2\gamma_2+3\gamma_3)/5$ gives $m_d$ correctly through first order in the warping $\gamma_3-\gamma_2$.
- The leading correction is of second order. It raises the heavy-hole mass and lowers the light-hole mass.
- For heavy holes the spherical mass is a lower bound on $m_d$, whatever the strength of the warping.

## 1. Premises and conventions

1. Hole energy $E\ge 0$ is counted downward from the valence-band edge at $\mathbf k=0$. The free-electron mass is $m_0$, and $\mathbf n=\mathbf k/k$ is the unit vector along $\mathbf k$, with components along the cubic axes.
2. The band edge is fourfold degenerate and is described by the Luttinger Hamiltonian, quadratic in $k$, with parameters $\gamma_1,\gamma_2,\gamma_3$. The split-off band is left out, and the quadratic form is used at all energies that enter the count.
3. $\gamma_2>0$, $\gamma_3>0$, and $\gamma_1>2\max(\gamma_2,\gamma_3)$.
4. Angle brackets denote the mean over all directions, $\langle A\rangle=\frac{1}{4\pi}\int A(\mathbf n)\,d\Omega$, and $\mathrm{var}(A)=\langle A^2\rangle-\langle A\rangle^2$.
5. For the carrier density, the holes are nondegenerate, so that Boltzmann occupation applies.

The warping is measured by

$$\delta=\gamma_3-\gamma_2 .$$

In the expansions below, $\delta\to0$ at fixed $\gamma_1$ and $\bar\gamma$, with $\gamma_1>2\bar\gamma$.

## 2. From the Hamiltonian to the warped energy

In the basis of angular-momentum projections $\frac32,\frac12,-\frac12,-\frac32$, the hole Hamiltonian is

$$H=\frac{\hbar^2k^2}{2m_0}\,(\gamma_1 \mathbf 1+D),\qquad
D=\begin{pmatrix}-q&t&r&0\\ t^*&q&0&r\\ r^*&0&q&-t\\ 0&r^*&-t^*&-q\end{pmatrix},$$

with

$$q=\gamma_2(2n_z^2-n_x^2-n_y^2),$$
$$r=\sqrt3\,[-\gamma_2(n_x^2-n_y^2)+2i\gamma_3n_xn_y],$$
$$t=-2\sqrt3\,\gamma_3\,n_z(n_x-in_y).$$

Multiply $D$ by itself. Each diagonal element is $q^2+|r|^2+|t|^2$. The off-diagonal elements cancel in pairs. For example, the element in row 1, column 2 is $-qt+tq=0$, and the one in row 1, column 4 is $tr-rt=0$. Hence

$$D^2=(q^2+|r|^2+|t|^2)\,\mathbf 1 .$$

To evaluate the bracket, collect the terms in $\gamma_2^2$ first:

$$(2n_z^2-n_x^2-n_y^2)^2+3(n_x^2-n_y^2)^2=4\,(n_x^4+n_y^4+n_z^4-s),$$

where

$$s=n_x^2n_y^2+n_y^2n_z^2+n_z^2n_x^2 .$$

Since $(n_x^2+n_y^2+n_z^2)^2=1$, the sum of fourth powers is $1-2s$. The $\gamma_2^2$ part is therefore $4\gamma_2^2(1-3s)$. The terms in $\gamma_3^2$ are $12\gamma_3^2\,[n_x^2n_y^2+n_z^2(n_x^2+n_y^2)]=12\gamma_3^2s$. With the abbreviation $f=3s$,

$$D^2=4g^2\,\mathbf 1,\qquad g^2=(1-f)\,\gamma_2^2+f\,\gamma_3^2 .\tag{1}$$

The function $f$ lies between 0 and 1. It is nonnegative as a sum of squares. The inequality $(a+b+c)^2\ge3(ab+bc+ca)$, applied to the three squared components, gives $f\le1$. It equals 0 along $[100]$ and 1 along $[111]$.

Equation (1) limits the eigenvalues of $D$ to $\pm2g$. The trace of $D$ is zero, so each sign occurs twice. The hole energies are

$$E(\mathbf k)=\frac{\hbar^2k^2}{2m_0}\,w(\mathbf n),\qquad w=\gamma_1-2\tau g,\tag{2}$$

with $\tau=+1$ for heavy holes and $\tau=-1$ for light holes. By (1), $g\le\max(\gamma_2,\gamma_3)$, so premise 3 makes $w$ positive in every direction.

## 3. The density-of-states mass

Count the states of one branch with energy below $E$. In direction $\mathbf n$ they extend to the radius

$$k_E(\mathbf n)=\left(\frac{2m_0E}{\hbar^2w(\mathbf n)}\right)^{1/2}.$$

A unit volume of crystal holds $1/(2\pi)^3$ wave vectors per unit volume of $\mathbf k$-space. Each wave vector carries two states, because each eigenvalue occurs twice. Thus

$$\mathcal N(E)=\frac{2}{(2\pi)^3}\int\frac{k_E^3}{3}\,d\Omega
=\frac{1}{3\pi^2}\left(\frac{2m_0E}{\hbar^2}\right)^{3/2}\langle w^{-3/2}\rangle .$$

An isotropic band of mass $m_d$ has $w=m_0/m_d$ and gives $\frac{1}{3\pi^2}(2m_dE/\hbar^2)^{3/2}$. The two counts agree at every energy if

$$\frac{m_d}{m_0}=\langle w^{-3/2}\rangle^{2/3}.\tag{3}$$

This defines the density-of-states mass of the branch.

The carrier density follows by differentiation. The density of states is $d\mathcal N/dE=\frac{1}{2\pi^2}(2m_d/\hbar^2)^{3/2}\sqrt E$. Let the Fermi level lie an energy $\zeta$ above the valence-band edge. A hole state at energy $E$ is then occupied with probability $e^{-(E+\zeta)/k_BT}$. With $\int_0^\infty\sqrt x\,e^{-x}dx=\sqrt\pi/2$,

$$p=N_v\,e^{-\zeta/k_BT},\qquad N_v=2\left(\frac{m_dk_BT}{2\pi\hbar^2}\right)^{3/2}.\tag{4}$$

Here $p$ and $N_v$ refer to one branch.

## 4. Two angular averages

The mean and variance of $f$ are needed. Take $u=n_z$ as the cosine of the polar angle and $\varphi$ as the azimuth. A uniform distribution of directions is uniform in $u$ and in $\varphi$.

**Mean.** From $\langle n_z^4\rangle=\int_0^1u^4du=\frac15$ and the average of $(n_x^2+n_y^2+n_z^2)^2=1$,

$$3\cdot\tfrac15+6\,\langle n_x^2n_y^2\rangle=1,\qquad \langle n_x^2n_y^2\rangle=\tfrac1{15}.$$

Three such terms give $\langle s\rangle=\frac15$, and therefore $\langle f\rangle=\frac35$.

**Mean square.** Squaring $s$ gives three terms of the type $n_x^4n_y^4$, plus cross terms that sum to $2n_x^2n_y^2n_z^2(n_x^2+n_y^2+n_z^2)=2n_x^2n_y^2n_z^2$. The averages are

$$\langle n_x^4n_z^4\rangle=\int_0^1u^4(1-u^2)^2du\;\langle\cos^4\varphi\rangle=\frac{8}{315}\cdot\frac38=\frac1{105},$$

$$\langle n_x^2n_y^2n_z^2\rangle=\int_0^1u^2(1-u^2)^2du\;\langle\cos^2\varphi\sin^2\varphi\rangle=\frac{8}{105}\cdot\frac18=\frac1{105}.$$

Cubic symmetry makes the three terms of the first type equal, so $\langle s^2\rangle=\frac{5}{105}=\frac1{21}$ and $\langle f^2\rangle=\frac37$. Two combinations follow:

$$\mathrm{var}(f)=\frac37-\frac9{25}=\frac{12}{175},\qquad \langle f(1-f)\rangle=\frac35-\frac37=\frac{6}{35}.\tag{5}$$

## 5. Why the spherical average has weights 2 and 3

Compare $g$ with the linear interpolation between $\gamma_2$ and $\gamma_3$,

$$\ell=(1-f)\gamma_2+f\gamma_3 .$$

Its angular mean is

$$\langle\ell\rangle=\tfrac25\gamma_2+\tfrac35\gamma_3=\bar\gamma,$$

and therefore $\ell=\bar\gamma+\delta\,(f-\frac35)$. Subtracting $\ell^2$ from $g^2$ in (1) leaves

$$g^2-\ell^2=f(1-f)(\gamma_3-\gamma_2)^2=f(1-f)\,\delta^2 .\tag{6}$$

This is the variance of a quantity that takes the value $\gamma_2$ with probability $1-f$ and $\gamma_3$ with probability $f$. Dividing by $g+\ell$, which is positive,

$$g=\ell+\frac{f(1-f)\,\delta^2}{g+\ell}.\tag{7}$$

Both $g$ and $\ell$ lie between $\gamma_2$ and $\gamma_3$, so $g+\ell=2\bar\gamma+O(\delta)$ uniformly in direction. Averaging (7) with (5) gives

$$\langle g\rangle=\bar\gamma+\frac{3}{35}\frac{\delta^2}{\bar\gamma}+O(\delta^3).$$

With the spherical value $w_0=\gamma_1-2\tau\bar\gamma$, equation (2) then yields

$$\langle w\rangle=w_0-\tau\,\frac{6}{35}\frac{\delta^2}{\bar\gamma}+O(\delta^3).\tag{8}$$

The mean of $w$ differs from the spherical value at second order. The spread of $w$ about its mean is of first order, since $w-\langle w\rangle=-2\tau\delta\,(f-\frac35)+O(\delta^2)$. Its variance is

$$\mathrm{var}(w)=4\delta^2\,\mathrm{var}(f)+O(\delta^3)=\frac{48}{175}\,\delta^2+O(\delta^3).\tag{9}$$

## 6. The warping correction to the mass

Expand $w^{-3/2}$ about $\langle w\rangle$. Half the second derivative of $w^{-3/2}$ is $\frac{15}{8}w^{-7/2}$. The linear term averages to zero, and the cubic term is $O(\delta^3)$, so

$$\langle w^{-3/2}\rangle=\langle w\rangle^{-3/2}\left[1+\frac{15}{8}\frac{\mathrm{var}(w)}{\langle w\rangle^2}+O(\delta^3)\right].\tag{10}$$

Raising this to the power $\frac23$, as (3) requires, turns $\frac{15}8$ into $\frac54$:

$$\frac{m_d}{m_0}=\frac{1}{\langle w\rangle}\left[1+\frac54\frac{\mathrm{var}(w)}{\langle w\rangle^2}+O(\delta^3)\right].$$

Two second-order effects now have to be added. The spread of $w$ contributes $\frac54\cdot\frac{48}{175}\,\delta^2/w_0^2=\frac{12}{35}\,\delta^2/w_0^2$. The shift of the mean in (8) contributes $\tau\frac{6}{35}\,\delta^2/(\bar\gamma w_0)$. Their sum is

$$\frac{6\,\delta^2}{35}\left(\frac{2}{w_0^2}+\frac{\tau}{\bar\gamma w_0}\right)
=\frac{6\,\delta^2}{35}\,\frac{2\bar\gamma+\tau w_0}{\bar\gamma w_0^2}.$$

Because $\tau^2=1$, $\tau w_0=\tau\gamma_1-2\bar\gamma$, and the numerator reduces to $\tau\gamma_1$. The result is

$$\boxed{\;\frac{m_d}{m_0}=\frac1{w_0}\left[1+\tau\,\frac{6}{35}\,\frac{\gamma_1(\gamma_3-\gamma_2)^2}{\bar\gamma\,w_0^2}+O(\delta^3)\right],\qquad w_0=\gamma_1-2\tau\bar\gamma\;}\tag{11}$$

For heavy holes the spread and the shift both raise the mass. For light holes the shift lowers it by more than the spread raises it, and the net correction is negative.

**Other weights.** Suppose $\bar\gamma$ were replaced by $\gamma_a=(1-a)\gamma_2+a\gamma_3$. Then $\gamma_1-2\tau\gamma_a=w_0+2\tau(\frac35-a)\delta$, and the resulting spherical mass would have a relative error of first order in $\delta$ unless $a=\frac35$. The weights in $\bar\gamma$ are thus fixed by the demand that the linear term vanish.

## 7. Bounds that need no expansion

The function $w^{-3/2}$ is convex for $w>0$, so it lies on or above its tangent at $\langle w\rangle$:

$$w^{-3/2}\ge\langle w\rangle^{-3/2}-\tfrac32\langle w\rangle^{-5/2}\,(w-\langle w\rangle).$$

Averaging removes the last term. This is Jensen's inequality, $\langle w^{-3/2}\rangle\ge\langle w\rangle^{-3/2}$, and with (3) it gives, for both branches,

$$m_d\ge\frac{m_0}{\langle w\rangle}.\tag{12}$$

Equation (7) supplies a second inequality. Its last term is nonnegative, so $g\ge\ell$ in each direction and $\langle g\rangle\ge\bar\gamma$. For heavy holes this means $\langle w\rangle\le\gamma_1-2\bar\gamma$, and

$$m_d\ge\frac{m_0}{\langle w\rangle}\ge\frac{m_0}{\gamma_1-2\bar\gamma}\qquad\text{(heavy holes)}.\tag{13}$$

The spherical approximation therefore cannot overestimate the heavy-hole mass under the stated premises. By (4), at a fixed Fermi level it cannot overestimate the heavy-hole density either.

For light holes $\langle w\rangle\ge w_0$, so $m_0/\langle w\rangle$ lies at or below the spherical mass. Inequality (12) still holds, but it does not place $m_d$ above $m_0/w_0$. Equation (11) shows that for small nonzero $\delta$ the light-hole mass lies below $m_0/w_0$.

## 8. Numerical illustration: heavy holes in a Ge-type model

Take a model valence band of the Ge type with assumed parameters $\gamma_1=$ 13, $\gamma_2=$ 4 and $\gamma_3=$ 5.5, at a temperature of 300 K. The masses and densities below belong to this model.

**Spherical step.** The average is $\bar\gamma=$ 4.90, and the warping is $\delta=$ 1.50. The spherical value is $w_0=$ 3.20. The heavy-hole $w$ runs from 5.00 along $[100]$ to 2.00 along $[111]$, so premise 3 is met.

**Mean of $w$.** Integration over all directions gives $\langle w\rangle=$ 3.121. The second-order formula (8) gives 3.121.

**Masses and densities of states.** Each mass is inserted in (4) to obtain $N_v$ of the heavy-hole branch.

| Evaluation | $m_d/m_0$ | $N_v$ (cm$^{-3}$) |
|---|---|---|
| Spherical, $1/w_0$ | 0.3125 | 4.38 × 10¹⁸ |
| Jensen bound, $1/\langle w\rangle$ | 0.3204 | 4.55 × 10¹⁸ |
| Second order, equation (11) | 0.3437 | 5.06 × 10¹⁸ |
| Full directional average, equation (3) | 0.3437 | 5.06 × 10¹⁸ |

The first, second and fourth rows stand in the order required by (13). The second-order mass differs from the full average by 0.0015 %.

**Effect on the carrier count.** At a fixed nondegenerate Fermi level, the spherical approximation gives a heavy-hole density that is 13.3 % below that of the full average. If the heavy-hole density is fixed instead, (4) gives $\zeta=k_BT\ln(N_v/p)$. The spherical approximation then places the Fermi level too close to the band edge by $k_BT\ln(N_v^{\text{full}}/N_v^{\text{sph}})=$ 3.69 meV.